Kramers degeneracy and its Bloch-band form

1. Premises and conventions

The inner product ⟨φ|ψ⟩ is linear in ψ and antilinear in φ. A star denotes complex conjugation. The time-reversal operator T is antiunitary, which means

T(aψ + bφ) = a*Tψ + b*Tφ,  (1)
⟨Tφ|Tψ⟩ = ⟨ψ|φ⟩.  (2)

The premises are:

(a) H is self-adjoint and commutes with T: HTψ = THψ for every ψ on which H is defined.
(b) T² = −1.
(c) A "level" is an eigenvalue E of H whose eigenspace has finite dimension.

An operator A is called time-even if TAT⁻¹ = A, and time-odd if TAT⁻¹ = −A.

2. Why T² = −1 for an electron

Time reversal must keep the position r and reverse the momentum p and the Pauli matrices σ. Let K be complex conjugation of the two-component wave function in the position representation, with σz diagonal. Take

T = −iσy K.

K keeps r and reverses p = −iħ∇. For the spin,

Tσ_jT⁻¹ = σy σ_j* σy.

Since σx and σz are real and anticommute with σy, they change sign. Since σy* = −σy, σy changes sign too. Hence Tσ_jT⁻¹ = −σ_j for all three components.

The matrix −iσy has the rows (0, −1) and (1, 0). It is real, so K passes through it, and

T² = (−iσy)² = −1.

A phase factor does not alter this: (e^{iα}T)² = e^{iα}e^{−iα}T² = T². For N electrons T is the product of the one-electron operators, so T² = (−1)^N, and premise (b) holds for odd N.

Premise (a) can be checked term by term. In the one-electron Hamiltonian

H = p²/2m + V(r) + (ħ/4m²c²) σ·(∇V × p),

with V real, the first term contains p twice, the second contains neither p nor σ, and the third contains one factor of each. All three are time-even. A Zeeman term proportional to B·σ, with the external field B held fixed, is time-odd and violates premise (a).

3. A state is orthogonal to its time-reversed partner

Put φ = ψ and replace ψ by Tψ in equation (2):

⟨Tψ|T²ψ⟩ = ⟨Tψ|ψ⟩.

By T² = −1 the left side equals −⟨Tψ|ψ⟩. A number equal to its own negative is zero, so

⟨Tψ|ψ⟩ = 0, and by conjugation ⟨ψ|Tψ⟩ = 0.  (3)

Equation (2) also gives ⟨Tψ|Tψ⟩ = ⟨ψ|ψ⟩. A normalised ψ and its partner Tψ are therefore two orthonormal states.

4. Every level has even degeneracy

Let Hψ = Eψ. Because E is real,

H(Tψ) = T(Hψ) = T(Eψ) = E(Tψ).

The partner lies in the same eigenspace W, and by (3) it is a second, independent state. This proves a degeneracy of at least two.

To prove that the dimension is even, choose a normalised ψ₁ in W and let W′ be the set of all χ in W that are orthogonal to both ψ₁ and Tψ₁. T maps W′ into itself, because equation (2) gives

⟨Tψ₁|Tχ⟩ = ⟨χ|ψ₁⟩ = 0,
⟨ψ₁|Tχ⟩ = −⟨T(Tψ₁)|Tχ⟩ = −⟨χ|Tψ₁⟩ = 0.

If W′ contains a nonzero state, it contains that state's partner as well, and another pair can be removed in the same way. Each step lowers the dimension by two. The process cannot stop at dimension one, since a single remaining state would bring an orthogonal partner. As W has finite dimension, the process ends at zero, and

dim W = 2n, with n a positive integer.  (4)

5. Operators within a doublet

Let a level be twofold degenerate, with the orthonormal basis ψ, Tψ. Let A be Hermitian and time-even, so that AT = TA. The diagonal elements are equal:

⟨Tψ|ATψ⟩ = ⟨Tψ|T(Aψ)⟩ = ⟨Aψ|ψ⟩ = ⟨ψ|Aψ⟩.

For the off-diagonal element, use (2) with the states ψ and ATψ:

⟨Tψ|T(ATψ)⟩ = ⟨ATψ|ψ⟩.

The left side is ⟨Tψ|AT²ψ⟩ = −⟨Tψ|Aψ⟩. The right side is ⟨Tψ|Aψ⟩, because A is Hermitian. Therefore

⟨Tψ|Aψ⟩ = 0.  (5)

Within the doublet A is the real number ⟨ψ|Aψ⟩ times the identity.

Two consequences follow. First, a time-even perturbation such as an electrostatic disorder potential has no matrix element between a state and its partner. Secondly, it shifts both members of a doublet equally in first order. Beyond first order, H + λA with real λ again satisfies premises (a) and (b), so its levels also have even degeneracy.

For a Hermitian time-odd operator B, the first calculation acquires a minus sign:

⟨Tψ|BTψ⟩ = −⟨ψ|Bψ⟩.  (6)

Its matrix in the doublet has zero trace. If that matrix is not zero, its two eigenvalues are opposite and nonzero, and B splits the doublet in first order.

The restriction to a doublet matters. In a fourfold level, the projector onto one pair ψ₁, Tψ₁ is Hermitian and time-even, yet it is not a multiple of the identity on all four states.

6. Bloch bands: E(k,s) = E(−k,−s)

Now let H be a one-electron Hamiltonian that also commutes with all lattice translations. A Bloch state with wave vector k satisfies

ψ_k(r + R) = e^{ik·R} ψ_k(r)

for every lattice vector R. At fixed k the inner product is the integral of φ†ψ over one unit cell, and the levels at fixed k are assumed discrete with finite degeneracy. The partner obeys

(Tψ_k)(r + R) = −iσy [e^{ik·R}ψ_k(r)]* = e^{−ik·R}(Tψ_k)(r).

It has wave vector −k. By section 4 it has the same energy, and by (6) with B = σ_j every component of its mean spin is reversed. Let s label a state at k, and let −s label its partner at −k. Then

E(k,s) = E(−k,−s).  (7)

If H conserves one spin component, s can be taken as the sign of that component. If it does not, s is a label of partners, and the reversal of the mean spin still holds.

Equation (7) relates two different wave vectors and does not by itself make a band degenerate at a given k. The exceptions are the time-reversal-invariant wave vectors, for which 2k is a reciprocal lattice vector, k = 0 included. There k and −k are equivalent, T maps the space of Bloch states at k into itself, and section 4 gives even degeneracy.

A two-state Hamiltonian shows this directly. Write

H(k) = h₀(k) + h(k)·σ

with real h₀ and h, in a basis where T acts as −iσyK and takes k to −k. Time reversal requires σyH(k)*σy = H(−k). The left side is h₀(k) − h(k)·σ, so h₀ is even in k and h is odd. At k = 0 an odd function vanishes, and the two energies h₀ ± |h| coincide.

7. With inversion, each band is twofold degenerate at each k

Add the premise that H commutes with inversion P, where (Pψ)(r) = ψ(−r). P is unitary, P² = 1, and P commutes with T because it acts on position alone and contains no complex number. For a Bloch state,

(Pψ_k)(r + R) = ψ_k(−r − R) = e^{−ik·R}(Pψ_k)(r),

so P also takes k to −k. The product Θ = PT has three properties:

• Θ is antiunitary and commutes with H.
• Θ returns k to k.
• Θ² = PTPT = P²T² = −1.

Sections 3 and 4 used no other property of T. With Θ in its place, they show that every level at every k has even degeneracy, hence at least two. The two partners have opposite mean spin, since P keeps σ and T reverses it.

A two-orbital model makes the role of inversion visible. Let τ be Pauli matrices for the orbitals, let P act as τz together with k → −k, and take

H(k) = Mτz + Ckτxσz + λkσz,

with real M, C and λ. The first two terms respect both T and P. The third respects T and breaks P. Since σz commutes with H, each spin s = ±1 can be treated separately:

E = ±√(M² + C²k²) + sλk.

For λ = 0 both bands are twofold degenerate at every k. For λ ≠ 0 they split at k ≠ 0, while E(k,s) = E(−k,−s) remains true.

8. Numerical illustration: a helical edge under a periodic gate

Consider a model of a helical edge, posed for the edge of monolayer 1T′-WTe₂. The form of the Hamiltonian and its parameters are assumed, so the numbers belong to the model. The edge runs along x, and a periodic gate of pitch a = 40 nm adds an electrostatic energy:

H = ħv(qσz + ℓ²q³σx) + U cos²(πx/a), with q = −i d/dx.

The assumed parameters are v = 2 × 10⁵ m/s, a spin-rotation length ℓ = 4 nm and a gate amplitude U = 20 meV. Both kinetic terms are odd in q and odd in σ, and the gate term contains neither, so H is time-even.

Let G = 2π/a. At Bloch wave vector k, the model keeps the three plane waves with wave numbers k − G, k and k + G. T carries this set into the set belonging to −k, so the symmetry survives the truncation. Define

ε = ħvG = 20.7 meV,
ρ = (ℓG)² = 0.395,
u = U/(4ε) = 0.242.

The gate energy equals U/2 + (U/4)(e^{iGx} + e^{−iGx}). It shifts all states by U/2 and couples neighbouring plane waves with strength uε.

At k = 0, write E = U/2 + εη and N = σz + ρσx, for which N² = 1 + ρ². The two-component amplitudes c₋₁, c₀, c₁ of the plane waves obey

(N − η)c₁ = −uc₀,
(N + η)c₋₁ = uc₀,
ηc₀ = u(c₁ + c₋₁).

Solving the first two equations gives

c₁ = −u(N + η)c₀/(1 + ρ² − η²),
c₋₁ = u(N − η)c₀/(1 + ρ² − η²).

Their sum is −2uηc₀/(1 + ρ² − η²). The third equation then requires

η = 0 or η = ±√(1 + ρ² + 2u²).

The spinor c₀ remains free, so each of the three values of η belongs to two independent states. These six states exhaust the six-dimensional model. The doublets lie at

E = -13.33 meV, 10.00 meV and 33.33 meV.

The gate potential and the spin rotation have moved levels without splitting a doublet, as section 5 requires.

Away from k = 0, diagonalising the six-by-six matrix at k = ±0.1 G gives these energies in meV:

Level 1: -16.26 at +k, -16.26 at −k
Level 2: -10.67 at +k, -10.67 at −k
Level 3: 7.83 at +k, 7.83 at −k
Level 4: 12.17 at +k, 12.17 at −k
Level 5: 30.67 at +k, 30.67 at −k
Level 6: 36.26 at +k, 36.26 at −k

The two columns agree, and within each column all levels differ. The spin of level 4 follows from its projector

Π = ∏ (H − E_j)/(E₄ − E_j), with the product over j ≠ 4,

as ⟨σz⟩ = tr(Πσz). It is 0.974 at +k and −0.974 at −k. This is E(k,s) = E(−k,−s) in numbers. The splitting within each column also shows that this edge model has no inversion symmetry of the kind used in section 7, which would have forced twofold levels at each k.

Finally, break premise (a) with a magnetic field B = 5 T along x, entering as the time-odd term ½gμ_B Bσx with an assumed g = 2. In the middle doublet at k = 0, η = 0 gives c₁ = −uNc₀/(1 + ρ²) and c₋₁ = −c₁. With w = u²/(1 + ρ²), the squared norm is (1 + 2w)c₀†c₀. Using

NσxN = 2ρσz + (ρ² − 1)σx,

the matrix of σx in the doublet is

{[1 − 2w(1 − ρ²)/(1 + ρ²)]σx + [4wρ/(1 + ρ²)]σz}/(1 + 2w).

It has zero trace, in agreement with (6). Its eigenvalues are plus and minus the length of the coefficient vector, so the first-order splitting is

Δ = gμ_B B √[1 − 4w(1 − ρ²)/(1 + ρ²) + 4w²]/(1 + 2w) = 0.488 meV.

Diagonalising the full six-by-six matrix with the field gives 0.488 meV. The time-even gate, with an amplitude of 20 meV, leaves the doublet intact, whereas the time-odd field splits it.